# Does a good Simmons fit rule out a pinhole?: a program that tests the result

```python
"""
Result under test: a tunnel barrier in parallel with a metallic pinhole can be
fitted well by a pinhole-free Simmons barrier (thinner and taller), while its
resistance rises with temperature although the fitted barrier predicts a fall.
Symbols: d barrier thickness (nm), phi mean barrier height (eV), V bias (V),
A = 2 d sqrt(2m)/hbar (eV^-1/2), z = A sqrt(phi), q = Q''/Q (eV^-2) where Q is
proportional to the zero-bias conductance, G = I/V, a pinhole radius (m),
rho resistivity (ohm m), l mean free path (m), share = G_short/G_total.
Tunnel conductance means the average over parallel and antiparallel states.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import ellipkm1

e, h, hbar, m = sc.e, sc.h, sc.hbar, sc.m_e
kB = sc.k / e                                   # eV/K
A_PER_NM = 2 * np.sqrt(2 * m * e) / hbar * 1e-9
SUPPLY = 4 * np.pi * m * e**3 / h**3            # A/m^2 per eV^2
LORENZ = np.pi**2 / 3 * kB**2                   # V^2/K^2

# Rough inputs, regime of a CoFe / aluminium oxide / CoFe junction
d, phi = 1.2, 1.5
side = 30e-6
area = side**2
cold, hot = 10.0, 300.0
rho_cold, rho_hot = 12e-8, 20e-8
rho_l = 1e-15
radius = 2e-9
vmax = 0.3
relax_length = 20e-9
pol_cold, pol_hot = 0.40, 0.34
lead_sheet = 0.3
eps_fast = 3.0
mass_ratio = 0.4


def tunnel_current(V, T, d, phi, tilted=False):
    """Current in A by direct quadrature over normal energy."""
    E, step = np.linspace(-12.0, phi - V / 2, 160001, retstep=True)
    kT = kB * T
    supply = kT * (np.logaddexp(0, -E / kT) - np.logaddexp(0, -(E + V) / kT))
    if tilted:
        top = np.maximum(phi - E, 0)
        low = np.maximum(phi - V - E, 0)
        root = 2 / (3 * V) * (top**1.5 - low**1.5)
    else:
        root = np.sqrt(np.maximum(phi - V / 2 - E, 0))
    return area * SUPPLY * step * np.sum(supply * np.exp(-A_PER_NM * d * root))


def G_tunnel(T, d=d, phi=phi, V=0.002, tilted=False):
    return tunnel_current(V, T, d, phi, tilted) / V


def K_closed(p, A):
    z = A * np.sqrt(p)
    return 4 * p / A**2 * (1 + 3 / z + 3 / z**2) * np.exp(-z)


def barrier_numbers(d, phi):
    A = A_PER_NM * d
    z = A * np.sqrt(phi)
    G0 = area * SUPPLY * 2 * (z + 1) * np.exp(-z) / A**2
    return z, G0, A**4 / (4 * z * (z + 1))


def simmons_current(V, d, phi):
    A = A_PER_NM * d
    lo, hi = phi - V / 2, phi + V / 2
    pre = area * e**2 / (2 * np.pi * h * (d * 1e-9)**2)
    return pre * (lo * np.exp(-A * np.sqrt(lo)) - hi * np.exp(-A * np.sqrt(hi)))


def fit_simmons(V, I):
    res = least_squares(lambda p: simmons_current(V, *p) / I - 1, [1.0, 2.0],
                        bounds=([0.3, 0.5], [3.0, 8.0]),
                        xtol=1e-13, ftol=1e-13, gtol=1e-13)
    assert res.success
    return res.x[0], res.x[1], np.sqrt(np.mean(res.fun**2))


def clean_equivalent(G, q):
    """The pinhole-free barrier with conductance G and curvature q/24."""
    def mismatch(z):
        A2 = np.sqrt(4 * z * (z + 1) * q)
        return np.log(area * SUPPLY * 2 * (z + 1) / A2 / G) - z
    z = brentq(mismatch, 1.0, 80.0, xtol=1e-13)
    A = (4 * z * (z + 1) * q)**0.25
    return A / A_PER_NM, (z / A)**2


def R_short(a, rho, factor=1.0):
    return 4 * rho_l / (3 * np.pi * a**2) + factor * rho / (2 * a)


# --- Tunnel formulas against quadrature
z, G0, q = barrier_numbers(d, phi)
gamma = q / 24
A = A_PER_NM * d
I_closed = area * SUPPLY * (K_closed(phi - vmax/2, A) - K_closed(phi + vmax/2, A))
assert abs(tunnel_current(vmax, 2.0, d, phi) / I_closed - 1) < 1e-4
Gt_cold, Gt_hot = G_tunnel(cold), G_tunnel(hot)
assert abs(Gt_cold / G0 - 1) < 1e-4
gamma_num = (G_tunnel(cold, V=0.05) / Gt_cold - 1) / 0.05**2
assert abs(gamma_num / gamma - 1) < 0.01
# for the mean (flat) barrier, thermal rise and bias curvature obey one relation;
# 100 K keeps the next order in temperature below one percent
rise_100 = G_tunnel(100.0) / G0 - 1
assert abs(rise_100 / (4 * np.pi**2 * gamma_num * (kB * 100)**2) - 1) < 0.01

# --- Any share of short has a clean equivalent, thinner and taller
last_d, last_phi = d, phi
for f in (0.1, 0.4, 0.8):
    short = Gt_cold * f / (1 - f)
    d_eq, phi_eq = clean_equivalent(G0 + short, q * (1 - f))
    for V in (0.002, 0.05):
        target = G_tunnel(cold, V=V) + short
        assert abs(G_tunnel(cold, d_eq, phi_eq, V) / target - 1) < 1e-4
    bend_true = G_tunnel(cold, V=0.05) - Gt_cold
    bend_eq = G_tunnel(cold, d_eq, phi_eq, 0.05) - G_tunnel(cold, d_eq, phi_eq)
    assert abs(bend_eq / bend_true - 1) < 0.02
    assert d_eq < last_d and phi_eq > last_phi
    last_d, last_phi = d_eq, phi_eq

# --- Contact formulas: Fermi-sphere flux, and potential of a disc contact
flux = quad(lambda t: np.cos(t) * np.sin(t) / 2, 0, np.pi / 2)[0]
drude = quad(lambda t: np.cos(t)**2 * np.sin(t) / 2, 0, np.pi)[0]
R_ballistic = rho_l * drude / (flux * np.pi * radius**2)
assert abs(R_ballistic / R_short(radius, 0.0) - 1) < 1e-10
for r in (0.3, 0.6, 0.9):
    def ring(t, r=r):
        s = np.sin(t)
        return s * 4 * ellipkm1(((r - s) / (r + s))**2) / (r + s)
    t0 = np.arcsin(r)
    total = quad(ring, 0, t0, limit=200)[0] + quad(ring, t0, np.pi/2, limit=200)[0]
    one_side = total / (4 * np.pi**2)           # in units of rho I / a
    assert abs(2 * one_side - 0.5) < 1e-5

# --- The junction with its pinhole
Rs_cold, Rs_hot = R_short(radius, rho_cold), R_short(radius, rho_hot)
Gs_cold, Gs_hot = 1 / Rs_cold, 1 / Rs_hot
share = Gs_hot / (Gs_hot + Gt_hot)
R_cold, R_hot = 1 / (Gt_cold + Gs_cold), 1 / (Gt_hot + Gs_hot)
change_clean = Gt_cold / Gt_hot - 1
change_short = R_hot / R_cold - 1
assert change_clean < 0 < change_short

# --- Ordinary Simmons fits at the hot temperature
V = np.linspace(0.01, vmax, 30)
It = np.array([tunnel_current(v, hot, d, phi) for v in V])
slope = (rho_hot - rho_cold) / (hot - cold) / (2 * radius)   # ohm/K
kappa = LORENZ * hot / rho_hot
dT_spread = vmax**2 / Rs_hot / 2 / (2 * np.pi * kappa * relax_length)
Is_warm = V / (Rs_hot + slope * dT_spread * (V / vmax)**2)
fit_clean = fit_simmons(V, It)
fit_short = fit_simmons(V, It + V * Gs_hot)
fit_warm = fit_simmons(V, It + Is_warm)
for fit in (fit_clean, fit_short, fit_warm):
    assert fit[2] < 1e-3
assert fit_short[0] < fit_clean[0] and fit_short[1] > fit_clean[1]
I_all = It + V * Gs_hot
line = np.sum(1 / (I_all / V)) / np.sum(1 / (I_all / V)**2)
rms_line = np.sqrt(np.mean((line * V / I_all - 1)**2))
assert rms_line > 10 * fit_short[2]
predicted = (G_tunnel(cold, *fit_short[:2]) / G_tunnel(hot, *fit_short[:2])) - 1
assert predicted < 0

# --- Crossover radius from total resistance, share from the derived criterion
def resistance_change(a):
    return (1 / (Gt_hot + 1 / R_short(a, rho_hot))
            - 1 / (Gt_cold + 1 / R_short(a, rho_cold)))
a_cross = brentq(resistance_change, 0.2e-9, radius, xtol=1e-16)
g = 1 / R_short(a_cross, rho_hot)
share_cross = g / (g + Gt_hot)
tau = 1 - Gt_cold / Gt_hot
sigma = R_short(a_cross, rho_hot) / R_short(a_cross, rho_cold) - 1
assert abs(share_cross - tau / (tau + sigma)) < 1e-5

# --- Self-heating and curvature: change of I/V between zero bias and vmax
G_total = Gt_hot + Gs_hot
gain_cold = (It[-1] / vmax - Gt_hot) / G_total
gain_spread = gain_cold + (Is_warm[-1] / vmax - Gs_hot) / G_total
dT_local = quad(lambda u: np.sqrt(hot**2 + (vmax**2 / 4 - u**2) / LORENZ),
                -vmax / 2, vmax / 2)[0] / vmax - hot
gain_local = gain_cold + (1 / (Rs_hot + slope * dT_local) - Gs_hot) / G_total
assert gain_cold > gain_spread > 0 > gain_local

# --- Other neglected effects
gain_mean = G_tunnel(hot, V=vmax) / Gt_hot - 1
gain_tilt = G_tunnel(hot, V=vmax, tilted=True) / G_tunnel(hot, tilted=True) - 1
n = np.arange(1, 20001)
image_sum = 1 + np.sum(n / (n**2 - 0.25) - 1 / n)
assert abs(image_sum - 2 * np.log(2)) < 1e-7
image = e * image_sum / (8 * np.pi * sc.epsilon_0 * eps_fast * d * 1e-9)
R_neck = rho_hot * d * 1e-9 / (np.pi * radius**2)
weak = [Gt + 1 / R_short(radius, rho, 0.7)
        for Gt, rho in ((Gt_cold, rho_cold), (Gt_hot, rho_hot))]
change_weak = weak[0] / weak[1] - 1
assert change_weak > 0
margin = (Gs_cold - Gs_hot) - (Gt_hot - Gt_cold)
drift = brentq(lambda x: G_tunnel(hot, d, phi - x) - Gt_hot - margin, 0, 0.3)
parallel_clean = Gt_cold*(1 + pol_cold**2) / (Gt_hot*(1 + pol_hot**2)) - 1
tmr_clean = 2 * pol_hot**2 / (1 - pol_hot**2)
tmr_short = 2 * pol_hot**2 * Gt_hot / (Gt_hot * (1 - pol_hot**2) + Gs_hot)

print(f"Input barrier: d = {d} nm, phi = {phi} eV; side = {side*1e6:.0f} um")
print(f"Input temperatures: {cold:.0f} K and {hot:.0f} K; max bias {vmax} V")
print(f"Input rho cold, hot: {rho_cold*1e8:.0f}, {rho_hot*1e8:.0f} uOhm cm")
print(f"Input rho*l = {rho_l:.1e} Ohm m^2; pinhole radius {radius*1e9:.1f} nm")
print(f"Mean free path at 300 K = {rho_l/rho_hot*1e9:.1f} nm")
print(f"A = {A:.3f} eV^-1/2; z = {z:.3f}; q = {q:.2f} eV^-2")
print(f"Curvature gamma: formula {gamma:.4f}, quadrature {gamma_num:.4f} V^-2")
print(f"Thermal rise of G_t at 300 K, quadrature = {100*(Gt_hot/G0-1):.2f} %")
print(f"Same from curvature = {400*np.pi**2*gamma*(kB*hot)**2:.2f} %")
print(f"G_t cold, hot = {Gt_cold*1e3:.3f}, {Gt_hot*1e3:.3f} mS")
print(f"Short: ballistic part = {R_ballistic:.1f} Ohm")
print(f"Short: diffusive part cold, hot = {rho_cold/2/radius:.1f}, "
      f"{rho_hot/2/radius:.1f} Ohm")
print(f"R_s cold, hot = {Rs_cold:.1f}, {Rs_hot:.1f} Ohm")
print(f"G_s cold, hot = {Gs_cold*1e3:.3f}, {Gs_hot*1e3:.3f} mS")
print(f"Share of short at 300 K = {100*share:.1f} %")
print(f"Total R cold, hot = {R_cold:.2f}, {R_hot:.2f} Ohm")
print(f"R change 10 to 300 K, clean = {100*change_clean:+.2f} %")
print(f"R change 10 to 300 K, shorted = {100*change_short:+.2f} %")
for name, fit in (("clean", fit_clean), ("shorted", fit_short),
                  ("shorted, spread heating", fit_warm)):
    print(f"Simmons fit, {name}: d = {fit[0]:.3f} nm, phi = {fit[1]:.3f} eV, "
          f"rms = {100*fit[2]:.4f} %")
print(f"Straight-line fit, shorted: rms = {100*rms_line:.3f} %")
print(f"R change predicted by shorted fit = {100*predicted:+.2f} %")
print(f"Crossover radius = {a_cross*1e9:.3f} nm; share = {100*share_cross:.1f} %")
print(f"At crossover: tau = {tau:.4f}, sigma = {sigma:.4f}")
print(f"I/V change to 0.3 V, no self-heating = {100*gain_cold:+.2f} %")
print(f"I/V change, spread heating = {100*gain_spread:+.2f} %")
print(f"I/V change, short at mean local-heating temperature = {100*gain_local:+.2f} %")
print(f"Mean heating: spread {dT_spread:.0f} K, local {dT_local:.0f} K")
print(f"Input energy relaxation length = {relax_length*1e9:.0f} nm")
print(f"Thermal conductivity used = {kappa:.1f} W/(m K)")
print(f"Tunnel I/V gain at 0.3 V: mean barrier {100*gain_mean:.2f} %, "
      f"tilted {100*gain_tilt:.2f} %")
print(f"Field at 0.3 V = {vmax/(d*1e-7)/1e6:.2f} MV/cm")
print(f"Image lowering at centre = {image:.3f} eV (permittivity {eps_fast})")
print(f"Thickness if mass is {mass_ratio} m_e = {d/np.sqrt(mass_ratio):.2f} nm")
print(f"Neck resistance left out = {R_neck:.1f} Ohm")
print(f"Lead sheet resistance = {lead_sheet} Ohm = {100*lead_sheet/R_hot:.2f} % of R")
print(f"R change with diffusive part times 0.7 = {100*change_weak:+.2f} %")
print(f"Hopping that would hide short = {100*margin/Gt_hot:.1f} % of G_t")
print(f"Barrier drop on warming that would hide short = {drift*1e3:.1f} meV")
print(f"Input polarization cold, hot = {pol_cold:.2f}, {pol_hot:.2f}")
print(f"Clean parallel-state R change = {100*parallel_clean:+.2f} %")
print(f"TMR at 300 K: clean {100*tmr_clean:.1f} %, shorted {100*tmr_short:.1f} %")
print("success")
```

Printed output:

```
Input barrier: d = 1.2 nm, phi = 1.5 eV; side = 30 um
Input temperatures: 10 K and 300 K; max bias 0.3 V
Input rho cold, hot: 12, 20 uOhm cm
Input rho*l = 1.0e-15 Ohm m^2; pinhole radius 2.0 nm
Mean free path at 300 K = 5.0 nm
A = 12.296 eV^-1/2; z = 15.059; q = 23.63 eV^-2
Curvature gamma: formula 0.9845, quadrature 0.9839 V^-2
Thermal rise of G_t at 300 K, quadrature = 2.66 %
Same from curvature = 2.60 %
G_t cold, hot = 8.924, 9.161 mS
Short: ballistic part = 106.1 Ohm
Short: diffusive part cold, hot = 30.0, 50.0 Ohm
R_s cold, hot = 136.1, 156.1 Ohm
G_s cold, hot = 7.347, 6.406 mS
Share of short at 300 K = 41.2 %
Total R cold, hot = 61.46, 64.24 Ohm
R change 10 to 300 K, clean = -2.59 %
R change 10 to 300 K, shorted = +4.52 %
Simmons fit, clean: d = 1.202 nm, phi = 1.444 eV, rms = 0.0001 %
Simmons fit, shorted: d = 1.047 nm, phi = 1.833 eV, rms = 0.0060 %
Simmons fit, shorted, spread heating: d = 0.993 nm, phi = 2.069 eV, rms = 0.0116 %
Straight-line fit, shorted: rms = 1.618 %
R change predicted by shorted fit = -1.61 %
Crossover radius = 1.166 nm; share = 21.5 %
At crossover: tau = 0.0259, sigma = 0.0943
I/V change to 0.3 V, no self-heating = +5.44 %
I/V change, spread heating = +4.33 %
I/V change, short at mean local-heating temperature = -2.22 %
Mean heating: spread 63 K, local 518 K
Input energy relaxation length = 20 nm
Thermal conductivity used = 36.6 W/(m K)
Tunnel I/V gain at 0.3 V: mean barrier 9.25 %, tilted 9.85 %
Field at 0.3 V = 2.50 MV/cm
Image lowering at centre = 0.277 eV (permittivity 3.0)
Thickness if mass is 0.4 m_e = 1.90 nm
Neck resistance left out = 19.1 Ohm
Lead sheet resistance = 0.3 Ohm = 0.47 % of R
R change with diffusive part times 0.7 = +3.34 %
Hopping that would hide short = 7.7 % of G_t
Barrier drop on warming that would hide short = 15.6 meV
Input polarization cold, hot = 0.40, 0.34
Clean parallel-state R change = +1.29 %
TMR at 300 K: clean 26.1 %, shorted 14.6 %
success
```
